Why deuterium tunnels about 4000 times more slowly than hydrogen

**Question**

I am working on an exercise about hydrogen moving through the oxide near a silicon interface. It says that hydrogen tunnels through some barrier with a WKB factor exp(−20), and asks me to show that deuterium, at the same energy in the same barrier, tunnels about 4000 times more slowly if prefactors are ignored.

I can't get there. Deuterium is twice as heavy, so my first guess was a factor of 2, or √2 if the speed is what counts. Then I tried doubling the exponent, which gives exp(−40) and a ratio of e²⁰, about 5 × 10⁸. Neither is near 4000. I am also not told the shape of the barrier, so I don't see how I could do the WKB integral at all. And if the answer really is 4000, should I expect to see that ratio when comparing hydrogen and deuterium in an oxide at room temperature?

**Answer**

You don't need the shape of the barrier. The exponent is proportional to the square root of the mass, and everything else in it is common to the two isotopes. Your guess of √2 is the right factor, but it belongs in the exponent.

**Where the exponent comes from**

Take one coordinate x along the tunnelling path, a fixed potential V(x), and a particle of mass m and energy E below the top of the barrier. Where V > E, the Schrödinger equation reads

ψ″ = κ²ψ, with κ(x) = √(2m(V(x) − E)) / ħ.

Write the decaying solution as ψ = exp(−φ). Differentiating twice gives

ψ′ = −φ′ exp(−φ)

ψ″ = (φ′² − φ″) exp(−φ),

so that

φ′² − φ″ = κ².

The WKB approximation drops φ″ beside φ′². Then φ′ = κ, with the positive root because ψ must decay in the direction of travel. Between the turning points x₁ and x₂, where V = E, the amplitude falls by exp(−∫κ dx). The rate of escape through the barrier, or of incoherent hopping between sites, goes with the square of the amplitude, so its factor is

P = exp(−S), with S = (2/ħ) ∫ √(2m(V − E)) dx, from x₁ to x₂.

I read the exp(−20) of your exercise as this rate factor, so S = 20 for hydrogen.

The step φ′ = κ fails close to a turning point, where κ goes to zero. To see what this costs, let V − E rise linearly with the distance s from the turning point, so that κ² = cs, where c is proportional to m. Then κ′ = ½√(c/s). The neglected term is as large as the one kept when κ′ = κ², that is, when

½√(c/s) = cs, or s^(3/2) = 1/(2√c).

The part of ∫κ ds that lies inside this distance is

(2/3)√c s^(3/2) = 1/3.

It is a number of order one that does not contain the mass. The failure therefore affects the prefactor, which you were told to ignore, and not the large mass-dependent part of the exponent.

**Comparing the isotopes**

The potential felt by the nucleus comes from the electrons and the other nuclei. Hydrogen and deuterium have the same nuclear charge, so in the Born–Oppenheimer approximation V(x) is the same for both. The exercise also makes E the same. Hence V − E is the same function and the turning points coincide. The mass is a constant and comes out of the integral:

S = √m · G, with G = (2/ħ) ∫ √(2(V − E)) dx.

G is unknown, but it is common to both isotopes and cancels in the quotient:

S_D / S_H = √(m_D/m_H).

This is why the shape is not needed: the given value S_H = 20 already contains all that matters about it. It is also why exp(−40) is wrong. Doubling the exponent would take four times the mass, not twice.

The ratio of the two rate factors is

P_H / P_D = exp(−S_H) / exp(−S_D) = exp(S_D − S_H) = exp[S_H(√(m_D/m_H) − 1)].

For the bare nuclei m_D/m_H = 1.99901, whose square root is 1.41386. Therefore

S_D = 20 × 1.41386 = 28.277

S_D − S_H = 8.277

P_H / P_D = exp(8.277) ≈ 3930.

With a mass ratio of 2 the result would be 3961. Both round to 4000, which is the result you were asked to show. The factors themselves are 2.06 × 10⁻⁹ for hydrogen and 5.24 × 10⁻¹³ for deuterium.

If exp(−20) had been meant as the factor in the amplitude, both rate exponents would double and the rate ratio would be squared, to about 1.5 × 10⁷. The quoted 4000 thus confirms the reading as a rate factor.

**When a modest change of mass matters this much**

The mass changes the exponent by 41 per cent of its hydrogen value, and the result is large because the exponent is large. For a thin or low barrier with S_H = 1, the same formula gives exp(0.41) ≈ 1.5. That is no larger than an ordinary prefactor, and the WKB estimate itself is then doubtful. For S_H = 5 it gives about 8. In the other direction, raising S_H from 20 to 22 multiplies the ratio by exp(0.83) ≈ 2.3. The number 4000 belongs to the value 20 and is not a general property of deuterium.

**A barrier with numbers**

For your question about a real oxide we need a definite barrier. Consider a proton or a deuteron hopping between neighbouring oxygen sites in SiO₂, and model the potential by

V(x) = V₀ cos²(πx/L),

with the top at x = 0 and the two sites at x = ±L/2. I take V₀ = 0.80 eV as a rough value. The hop length L is then adjusted until the proton, in its lowest level, has S_H = 20. This requires L = 0.102 nm, and the proton level lies at E = 0.1204 eV above the bottom of the well.

The turning points follow from cos²(πx/L) = E/V₀ = 0.1505, which gives x = ±0.038 nm and a path of 0.076 nm under the barrier. Since S is twice the integral of κ, the mean κ is 10/0.076 ≈ 130 nm⁻¹. The amplitude decays over about 0.008 nm, a tenth of the path, so this is a thick barrier in the WKB sense.

The mass law can be tested without WKB by solving the Schrödinger equation numerically for a particle that arrives at a single such hump with energy E, with V = 0 on both sides. The transmissions are 3.31 × 10⁻⁹ for the proton and 6.98 × 10⁻¹³ for the deuteron, a ratio of 4740. For a second shape, V₀/cosh²(x/a) with E = 0.24 eV and a chosen to give S_H = 20 again, the ratio is 4064. The logarithms are 8.46 and 8.31, against 8.28 from the mass law. The differences are corrections to the simple exponential factor exp(−S). In the first case they change the ratio by 20 per cent of the WKB value, in the second by about 3 per cent.

A rate of escape also contains the frequency with which the particle strikes the barrier. In a harmonic well this is proportional to 1/√m, which would raise 3933 to 3933 × 1.414 ≈ 5560. For incoherent hopping between two sites the rate goes with the square of the tunnel splitting. The splitting itself carries a factor of the well frequency, so the prefactor is then roughly proportional to 1/m and raises the ratio by a factor of about 2, if the damping is the same for both isotopes. So "about 4000" is a statement about the exponential factor, and prefactors of this kind can shift it by tens of per cent or by a factor of about 2.

**What "at the same energy" leaves out**

Two isotopes sitting in the same well do not have the same energy. The zero-point energy of a harmonic well is ħω/2 with ω proportional to 1/√m, so deuterium lies lower. In the model well its lowest level is at 0.0862 eV, against 0.1204 eV for the proton. It sees a higher and longer barrier, and its exponent rises from 28.28 to 30.17. The ratio of the ground-level factors becomes

exp(30.17 − 20) ≈ 2.6 × 10⁴.

This is 6.6 times the equal-energy result. If both particles start from their ground levels, 4000 is therefore too small for this well.

The model has only one coordinate. In a real oxide the nucleus also vibrates across the path, and the zero-point energy of that motion depends on the mass. If it changes along the hop, the effective barrier is no longer quite the same for the two isotopes. The change is smaller for deuterium, so with S_H held at 20 the ratio falls if this zero-point energy rises towards the barrier top, and grows if it drops there. This is not included here.

**What temperature does**

Heat works the other way. A particle in an excited level has less barrier left to cross, at the price of a Boltzmann factor. Averaging over the levels Eₙ gives

P(T) = Σₙ Pₙ exp(−Eₙ/kT) / Σₙ exp(−Eₙ/kT).

Here I use Pₙ = 1/(1 + exp(Sₙ)) for levels below the top, which reduces to exp(−Sₙ) when Sₙ is large, and Pₙ = 1 for levels above it. For the model well this rough average gives:

- 100 K: hydrogen 2.06 × 10⁻⁹, deuterium 7.9 × 10⁻¹⁴, ratio 2.6 × 10⁴.
- 300 K: hydrogen 2.8 × 10⁻⁹, deuterium 5.7 × 10⁻¹², ratio about 500.
- 400 K: hydrogen 1.7 × 10⁻⁸, deuterium 1.3 × 10⁻⁹, ratio about 13.

The reason can be read from the exponents. Raising the energy by a small ΔE costs ΔE/kT in the Boltzmann exponent and gains |dS/dE| ΔE in the tunnelling exponent. Excitation pays when |dS/dE| > 1/kT. Between 0.0862 and 0.1204 eV the deuterium exponent falls from 30.17 to 28.28, so

|ΔS/ΔE| = 1.89 / 0.0342 ≈ 55 eV⁻¹.

Because S is proportional to √m at every energy, the hydrogen value over the same interval is smaller by 1.414, about 39 eV⁻¹. That interval lies below the hydrogen ground level, however. The step that counts is the one from the ground level to the first excited level, and over it the slope is 50.7 eV⁻¹ for deuterium (0.086 to 0.253 eV) and 33.5 eV⁻¹ for hydrogen (0.120 to 0.350 eV). Higher in the barrier the slopes are smaller: averaged over the whole climb from the ground level to the top, where S = 0, they are 30.17/0.714 ≈ 42 eV⁻¹ for deuterium and 20/0.680 ≈ 29 eV⁻¹ for hydrogen. The comparison is therefore a guide and not a sharp threshold. Now compare the slopes of this first step with 1/kT:

- At 100 K it is 116 eV⁻¹. Excitation does not pay for either isotope, and the ground levels set the ratio.
- At 300 K it is 38.7 eV⁻¹. Excitation clearly pays for deuterium, while for hydrogen the cost still exceeds the gain: its first excited level adds only exp[(33.5 − 38.7) × 0.229] ≈ 0.3 of the ground-level term. The deuterium average has grown by a factor of about 70 since 100 K, the hydrogen average by 1.4.
- At 400 K it is 29 eV⁻¹, and excitation pays for both.

Deuterium thus leaves the ground-level regime at a lower temperature than hydrogen, and in this well much of the isotope effect has disappeared by 300 K. Both the 300 K and the 400 K ratio depend on the averaging rule by tens of per cent. Using the exact transmission of the single hump for Pₙ moves them to about 680 and 15, and weighting each level by its spacing relative to the ground level, as a measure of how often it strikes the barrier, moves them to about 610 and 17. At 400 K the Boltzmann factor for lifting a deuteron from its ground level to the barrier top is exp(−0.714 × 29) ≈ 1 × 10⁻⁹, comparable with the whole average, so the crude treatment of levels near and above the top matters there.

**If the oxygen atoms move**

So far the host atoms were fixed. Suppose instead that an oxygen atom of mass M moves by a fraction f of the proton's displacement during the hop. The kinetic energy is then

½mẋ² + ½M(fẋ)² = ½(m + Mf²)ẋ²,

so the mass in the exponent is m + Mf². With M = 16 u and f = 0.1, an assumed value, the addition is 0.16 u for both isotopes. The masses become 1.167 u and 2.174 u, and the square root of their ratio is 1.365 instead of 1.414. Holding S_H at 20, the same energy for both isotopes and the same path, the ratio falls to about 1470. With S_H fixed in this way, a displacement of one tenth by the heavy atom removes more than half of the isotope ratio. If the barrier is left unchanged instead, the added mass also raises S_H, to 21.5, and the ratio falls only to about 2560.

**An oxide field**

A field that pulls the positive nucleus forward lowers the barrier. At 5 MV/cm, which is 0.5 V/nm and a high field for an oxide, the energy drop over one hop is 0.5 × 0.102 = 0.051 eV for a charge +e, if the field at the nucleus equals the applied one. In a dielectric the local field can be larger, and the changes below are then larger too. With E held at 0.1204 eV above the bottom of the starting well, the exponents become 19.06 and 26.95, and the ratio is exp(7.89) ≈ 2670. The mass law is untouched, since the tilted barrier is again the same for both isotopes. The ratio falls because S_H is no longer 20.

**So should you expect 4000 in a real oxide?**

Not as a rule: at room temperature this model can give much less or much more, depending on the barrier height. Its barrier height is a rough value, and its hop length was chosen to produce the exponent 20, not taken from a measurement. The well is also softer than a real O–H bond: the gap between the proton's two lowest levels is 0.23 eV, whereas an O–H stretching quantum is roughly 0.45 eV. That does not affect the equal-energy result once S_H = 20 is given, but it matters greatly for the thermal ratios. If the cosine shape and S_H = 20 are kept, all level energies scale with V₀, so the thermal ratio depends only on T/V₀. Raising V₀ to 1.5 eV, which at S_H = 20 shortens the hop to 0.0745 nm, brings this gap to 0.43 eV, close to that of the bond, and the ratio at 300 K is then the one the 0.80 eV well has at 160 K, about 2.5 × 10⁴. This case only shows what a stiffer well does. It is not a realistic O–H···O geometry, because a shorter hop comes with a lower barrier, not a higher one. For scale, a rigid MP2 scan of a proton between two water oxygens gives 0.30 to 0.35 eV for a hop of about 0.07 nm and 0.83 to 0.92 eV for about 0.10 nm, the range being the spread between two small basis sets. A milder change, V₀ = 1.0 eV with a hop of 0.091 nm, already gives about 8 × 10³ at 300 K. Within this model the room-temperature ratio can therefore lie on either side of 4000, and the values listed above are not predictions for SiO₂. An amorphous oxide has a spread of barriers and hop lengths as well. For a single barrier at a common energy, a change of 2 in S_H already moves the ratio by a factor of 2.3. An average of the rate factors over many barriers is weighted towards the easiest ones, more strongly for deuterium, and this lowers the ratio below that of a barrier with the mean S_H. Among the effects computed here, the largest change at room temperature comes from giving up the single common energy: at 300 K the thermal average over levels replaces 4000 by about 500 for V₀ = 0.80 eV, and by about 2.5 × 10⁴ for V₀ = 1.5 eV. Finally, if the process you measure is limited by another step, such as the breaking of a Si–H bond, its isotope ratio is that of the other step and cannot be taken from this barrier.

For the exercise itself, the equal-energy argument is complete as it stands. The main values for the 0.80 eV model barrier are in the numerical output below.

Computed values

```
Given hydrogen exponent S_H: 20.0
Mass ratio deuteron/proton: 1.99901
Square root of mass ratio: 1.41386
Deuterium exponent, same energy: 28.277
Exponent difference: 8.277
Hydrogen factor exp(-S_H): 2.061e-09
Deuterium factor exp(-S_D): 5.240e-13
Ratio H/D, same energy: 3933
Ratio H/D with mass ratio exactly 2: 3961
Rate ratio if exp(-20) were an amplitude: 1.55e+07
Barrier height V0: 0.80 eV
Hop length L: 0.1020 nm
Proton ground level = common energy E: 0.1204 eV
Tunnelling path between turning points: 0.0761 nm
Wave solution, cosine hump, transmission H: 3.310e-09
Wave solution, cosine hump, transmission D: 6.984e-13
Wave solution, cosine hump, ln ratio: 8.464
Wave solution, cosine hump, ratio: 4740
sech^2 hump: width a = 0.0358 nm, E = 0.24 eV
Wave solution, sech^2 hump, ln ratio: 8.310
Wave solution, sech^2 hump, ratio: 4064
Ratio with 1/sqrt(m) attempt frequency: 5561
Deuteron ground level: 0.0862 eV
Deuterium exponent, own ground level: 30.170
Ratio H/D, own ground levels: 2.610e+04
Thermal sum at 100 K: H 2.06e-09, D 7.90e-14, ratio 2.61e+04
Thermal sum at 300 K: H 2.79e-09, D 5.66e-12, ratio 493
Thermal sum at 400 K: H 1.69e-08, D 1.27e-09, ratio 13.3
Oxygen displacement / proton displacement: 0.10
Added tunnelling mass: 0.160 u
Ratio H/D with oxygen motion, S_H kept at 20: 1468
Oxide field: 5.0 MV/cm
Energy drop over one hop in the field: 0.0510 eV
Exponents in the field: H 19.064, D 26.954
Ratio H/D in the field: 2670
```
